# Harmonic and Arithmetic Face Averaging at a Sharp Diffusivity Jump: a numerical check

```python
"""Steady diffusion across a diffusivity jump between two finite-volume cells.

Result under test: for a jump at the shared face and continuous concentration,
    flux = H (c_left - c_right) / gap,   H = 2 D_left D_right / (D_left + D_right),
while the arithmetic mean A = (D_left + D_right)/2 gives a flux too large by A/H.
D_left, D_right : cell diffusivities (m^2/s); gap : centre distance (m)
c_left, c_right : centre concentrations (mol/m^3); flux in mol/(m^2 s)
theta : position of the jump, as a fraction of the gap from the left centre
The limits of the result (displaced jump, D set by concentration, whole column)
are tested as well. All parameters are round model values.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def harmonic(a, b):
    return 2.0 * a * b / (a + b)


def arithmetic(a, b):
    return 0.5 * (a + b)


def resolved_solution(d_left, d_right, theta, gap, c_left, c_right, n=40):
    """Linear finite elements, n on each side of the jump; no face average."""
    x = np.concatenate([np.linspace(0.0, theta * gap, n + 1),
                        np.linspace(theta * gap, gap, n + 1)[1:]])
    d = np.concatenate([np.full(n, d_left), np.full(n, d_right)])
    k = d / np.diff(x)
    matrix = (np.diag(k[:-1] + k[1:]) - np.diag(k[1:-1], 1)
              - np.diag(k[1:-1], -1))
    load = np.zeros(2 * n - 1)
    load[0] = k[0] * c_left
    load[-1] = k[-1] * c_right
    c = np.concatenate([[c_left], np.linalg.solve(matrix, load), [c_right]])
    flux = -d * np.diff(c) / np.diff(x)
    assert np.allclose(flux, flux.mean(), rtol=1e-6, atol=0.0)
    return flux.mean(), c[n]


def column_solution(n_cells, length, d_left, d_right, c_left, c_right, mean):
    """Finite volumes with fixed concentrations at the two outer faces."""
    h = length / n_cells
    d = np.where(np.arange(n_cells) < n_cells // 2, d_left, d_right)
    g = np.concatenate([[2 * d[0] / h], mean(d[:-1], d[1:]) / h,
                        [2 * d[-1] / h]])
    matrix = (np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1)
              - np.diag(g[1:-1], -1))
    load = np.zeros(n_cells)
    load[0] += g[0] * c_left
    load[-1] += g[-1] * c_right
    c = np.linalg.solve(matrix, load)
    return g[-1] * (c[-1] - c_right), c


def switched_solution(slow_ratio, switch):
    """Shooting for u' = -j/D(u), u(0)=1, u(1)=0; D=1 above the switch value,
    slow_ratio below it. Returns scaled flux j and position of the switch."""
    def crossing(s, u):
        return u[0] - switch

    def shoot(j):
        return solve_ivp(
            lambda s, u: [-j / (1.0 if u[0] > switch else slow_ratio)],
            (0.0, 1.0), [1.0], rtol=1e-8, atol=1e-10, max_step=0.05,
            events=crossing)

    j = brentq(lambda q: shoot(q).y[0, -1], slow_ratio, 1.0, xtol=1e-11)
    return j, shoot(j).t_events[0][0]


# Symbolic elimination of the face concentration from flux continuity
a, b, h, cl, cr = sp.symbols("a b h cl cr", positive=True)
cf, j = sp.symbols("cf j")
sol = sp.solve([j - 2 * a * (cl - cf) / h, j - 2 * b * (cf - cr) / h],
               [cf, j], dict=True)[0]
d_series = sp.simplify(sol[j] * h / (cl - cr))
assert sp.simplify(d_series - 2 * a * b / (a + b)) == 0
assert sp.simplify(sol[cf] - (a * cl + b * cr) / (a + b)) == 0
assert sp.simplify((a + b) / 2 / d_series - 1 - (a - b)**2 / (4 * a * b)) == 0

# Two-cell example
D_left, D_right = 1.0e-14, 1.0e-16
gap, c_left, c_right = 1.0e-7, 1000.0, 200.0
drop = c_left - c_right
H, A = harmonic(D_left, D_right), arithmetic(D_left, D_right)
flux_ref, c_face = resolved_solution(D_left, D_right, 0.5, gap, c_left, c_right)
flux_h, flux_a = H * drop / gap, A * drop / gap
c_face_formula = (D_left * c_left + D_right * c_right) / (D_left + D_right)
assert np.isclose(flux_h, flux_ref, rtol=1e-7, atol=0.0)
assert np.isclose(c_face, c_face_formula, rtol=1e-9, atol=0.0)
assert flux_a > flux_ref

print(f"D_left = {D_left:.3e} m^2/s, D_right = {D_right:.3e} m^2/s")
print(f"centre distance = {gap * 1e6:.3f} um")
print(f"c_left = {c_left:.1f} mol/m^3, c_right = {c_right:.1f} mol/m^3")
print(f"harmonic mean H = {H:.4e} m^2/s")
print(f"arithmetic mean A = {A:.4e} m^2/s")
print(f"face concentration, resolved = {c_face:.3f} mol/m^3")
print(f"drop in left half = {c_left - c_face:.3f} mol/m^3")
print(f"drop in right half = {c_face - c_right:.3f} mol/m^3")
print(f"flux, resolved solution = {flux_ref:.4e} mol/(m^2 s)")
print(f"flux, harmonic face = {flux_h:.4e} mol/(m^2 s)")
print(f"flux, arithmetic face = {flux_a:.4e} mol/(m^2 s)")
print(f"arithmetic flux / resolved flux = {flux_a / flux_ref:.4f}")
print(f"straight-line profile, left flux = {D_left * drop / gap:.4e} mol/(m^2 s)")
print(f"straight-line profile, right flux = {D_right * drop / gap:.4e} mol/(m^2 s)")

# Overestimate at several contrasts, measured against the resolved solution
for contrast in (2.0, 10.0, 100.0, 1000.0):
    d_slow = D_left / contrast
    ref, _ = resolved_solution(D_left, d_slow, 0.5, gap, c_left, c_right)
    swapped, _ = resolved_solution(d_slow, D_left, 0.5, gap, c_left, c_right)
    measured = arithmetic(D_left, d_slow) * drop / gap / ref
    assert np.isclose(measured, (1 + contrast)**2 / (4 * contrast), rtol=1e-6)
    assert np.isclose(swapped, ref, rtol=1e-6, atol=0.0)
    print(f"contrast {contrast:.0f}: arithmetic/resolved flux = {measured:.4f}")

# Jump displaced from the face
theta_special = D_left / (D_left + D_right)
for theta in (0.25, 0.5, 0.75, theta_special):
    ref, _ = resolved_solution(D_left, D_right, theta, gap, c_left, c_right)
    d_eff = ref * gap / drop
    assert np.isclose(d_eff, 1 / (theta / D_left + (1 - theta) / D_right),
                      rtol=1e-6, atol=0.0)
    print(f"jump at theta = {theta:.4f}: effective D = {d_eff:.4e} m^2/s, "
          f"H/D_eff = {H / d_eff:.4f}")
assert np.isclose(d_eff, A, rtol=1e-6, atol=0.0)

# Diffusivity that switches at a concentration instead of a position
ratio = D_right / D_left
for switch in (0.3, 0.5):
    j_scaled, position = switched_solution(ratio, switch)
    expected = (1 - switch) + ratio * switch
    assert np.isclose(j_scaled, expected, rtol=1e-4)
    c_switch = c_right + switch * drop
    flux_switch = j_scaled * D_left * drop / gap
    print(f"D switches at c = {c_switch:.1f} mol/m^3: "
          f"flux = {flux_switch:.4e} mol/(m^2 s), theta = {position:.4f}")
assert np.isclose(position, theta_special, rtol=1e-4)
assert np.isclose(flux_switch, flux_a, rtol=1e-4, atol=0.0)
print(f"midway switch: true flux / harmonic flux = {flux_switch / flux_h:.3f}")

# Whole column with the end concentrations fixed at the outer faces
length = 2 * gap
column_ref, _ = resolved_solution(D_left, D_right, 0.5, length, c_left, c_right)
print(f"column length = {length * 1e6:.3f} um")
print(f"column flux, resolved = {column_ref:.4e} mol/(m^2 s)")
for n_cells in (2, 4, 8, 16, 32, 64):
    args = (n_cells, length, D_left, D_right, c_left, c_right)
    f_h, cells_h = column_solution(*args, harmonic)
    f_a, cells_a = column_solution(*args, arithmetic)
    assert np.isclose(f_h, column_ref, rtol=1e-7, atol=0.0)
    law = 1 / (1 - (1 - H / A) / n_cells)
    assert np.isclose(f_a / column_ref, law, rtol=1e-7)
    if n_cells == 2:
        print(f"2 cells, arithmetic flux = {f_a:.4e} mol/(m^2 s)")
        print(f"2 cells, harmonic centres = {cells_h[0]:.2f}, "
              f"{cells_h[1]:.2f} mol/m^3")
        print(f"2 cells, arithmetic centres = {cells_a[0]:.2f}, "
              f"{cells_a[1]:.2f} mol/m^3")
        print(f"2 cells, centre-to-centre drop: harmonic "
              f"{cells_h[0] - cells_h[1]:.2f}, arithmetic "
              f"{cells_a[0] - cells_a[1]:.2f} mol/m^3")
    print(f"{n_cells} cells: harmonic/resolved = {f_h / column_ref:.6f}, "
          f"arithmetic/resolved = {f_a / column_ref:.6f}")

print("finished without a failed check")
```

It prints:

```
D_left = 1.000e-14 m^2/s, D_right = 1.000e-16 m^2/s
centre distance = 0.100 um
c_left = 1000.0 mol/m^3, c_right = 200.0 mol/m^3
harmonic mean H = 1.9802e-16 m^2/s
arithmetic mean A = 5.0500e-15 m^2/s
face concentration, resolved = 992.079 mol/m^3
drop in left half = 7.921 mol/m^3
drop in right half = 792.079 mol/m^3
flux, resolved solution = 1.5842e-06 mol/(m^2 s)
flux, harmonic face = 1.5842e-06 mol/(m^2 s)
flux, arithmetic face = 4.0400e-05 mol/(m^2 s)
arithmetic flux / resolved flux = 25.5025
straight-line profile, left flux = 8.0000e-05 mol/(m^2 s)
straight-line profile, right flux = 8.0000e-07 mol/(m^2 s)
contrast 2: arithmetic/resolved flux = 1.1250
contrast 10: arithmetic/resolved flux = 3.0250
contrast 100: arithmetic/resolved flux = 25.5025
contrast 1000: arithmetic/resolved flux = 250.5003
jump at theta = 0.2500: effective D = 1.3289e-16 m^2/s, H/D_eff = 1.4901
jump at theta = 0.5000: effective D = 1.9802e-16 m^2/s, H/D_eff = 1.0000
jump at theta = 0.7500: effective D = 3.8835e-16 m^2/s, H/D_eff = 0.5099
jump at theta = 0.9901: effective D = 5.0500e-15 m^2/s, H/D_eff = 0.0392
D switches at c = 440.0 mol/m^3: flux = 5.6240e-05 mol/(m^2 s), theta = 0.9957
D switches at c = 600.0 mol/m^3: flux = 4.0400e-05 mol/(m^2 s), theta = 0.9901
midway switch: true flux / harmonic flux = 25.502
column length = 0.200 um
column flux, resolved = 7.9208e-07 mol/(m^2 s)
2 cells, arithmetic flux = 1.5244e-06 mol/(m^2 s)
2 cells, harmonic centres = 996.04, 596.04 mol/m^3
2 cells, arithmetic centres = 992.38, 962.19 mol/m^3
2 cells, centre-to-centre drop: harmonic 400.00, arithmetic 30.19 mol/m^3
2 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.924535
4 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.316131
8 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.136491
16 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.063886
32 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.030954
64 cells: harmonic/resolved = 1.000000, arithmetic/resolved = 1.015241
finished without a failed check
```
